# Charge balance for silicon avalanche at turn-off of a cascode GaN switch

## A number to explain

A cascode switch turns off 10 A against a 400 V bus. Its silicon MOSFET avalanches at 34 V, and in the model below, with the silicon channel switched off abruptly, 12.0 nC passes through it in avalanche at each turn-off. Now 90% of the GaN transistor's drain-source capacitance is moved so that it connects drain to ground, with the same capacitance-voltage law. The silicon then settles at 22.6 V and does not avalanche. Where the capacitance is connected matters, not just how much of it the load current must charge.

## Circuit and signs

The depletion-mode GaN transistor has its drain at voltage \(V_D\), its gate at ground and its source at the middle node M, which is also the silicon drain. The silicon source is ground. Let \(v\) be the voltage of M and \(u=V_D-v\) the GaN drain-source voltage. The GaN gate-source voltage is \(-v\), so its channel is cut off when \(v\ge V_p\), where \(V_p>0\) is the magnitude of its threshold. Silicon avalanches at \(v=V_a>V_p\).

Three capacitances matter:

- \(C_{DS}(u)\), GaN drain to source, with charge \(Q_{DS}(u)\).
- \(C_M(v)\), from M to ground, with charge \(Q_M(v)\). It contains the silicon output capacitance (silicon gate held at ground) and the GaN gate-source capacitance.
- \(C_G(V_D)\), drain to ground: GaN drain-gate capacitance, the other switch and the load.

All are taken as quasi-static and positive, so each charge increases with its voltage. A GaN substrate tied to the GaN source contributes its drain capacitance to \(C_{DS}\); if tied to ground, it contributes it to \(C_G\).

The example has \(V_p=20\) V and \(V_a=34\) V. The silicon capacitance is \(C_0/\sqrt{1+v/\phi}\), with \(C_0=1000\) pF and \(\phi=0.7\) V. The GaN gate-source capacitance is 300 pF below pinch-off and 80 pF above. Field plates make \(C_{DS}\) fall from 150 to 30 pF:

\[
C_{DS}(u)=30+\frac{120}{1+e^{(u-60)/8}}\ \text{pF},\qquad u\ \text{in V}.
\]

The drain-gate capacitance falls from 60 to 5 pF by the same law in \(V_D\), and the external drain-ground capacitance is 50 pF.

## Simplest case: a capacitive divider

Take constant capacitances and a channel that conducts perfectly until \(v=V_p\), then not at all. At cut-off \(u=0\) and \(V_D=v=V_p\). From then on, current reaches M only through \(C_{DS}\):

\[
C_{DS}(dV_D-dv)=C_M\,dv
\quad\Rightarrow\quad
v=V_p+\frac{C_{DS}}{C_{DS}+C_M}(V_D-V_p).
\]

Let \(V_k\) be the highest drain voltage reached. Avalanche requires this \(v\) to exceed \(V_a\) at \(V_D=V_k\):

\[
C_{DS}(V_k-V_p)>(C_{DS}+C_M)(V_a-V_p).
\]

Subtracting \(C_{DS}(V_a-V_p)\) from both sides gives

\[
C_{DS}(V_k-V_a)>C_M(V_a-V_p).
\]

The left side is the charge that \(C_{DS}\) has delivered when the drain reaches \(V_k\), if M then stands at \(V_a\); the right side is the charge that M absorbs in rising from \(V_p\) to \(V_a\). Any excess must pass in avalanche. The threshold bus voltage \(V_a+C_M(V_a-V_p)/C_{DS}\) is finite for every \(C_{DS}>0\) and grows without bound as \(C_{DS}\to0\); at a fixed bus voltage M then stays at \(V_p\).

Constant capacitances are too crude for numbers. M needs 3.364 nC to rise from 20 to 34 V. With \(C_{DS}\) fixed at its high-voltage value of 30 pF, the threshold bus voltage would be \(34+3.364/0.030\approx146\) V. The voltage-dependent charge, with the same ideal channel, gives 56.5 V, because most of the early charge comes from the 150 pF region.

## General charges and a real channel

A real channel does not switch from perfect conduction to none. While \(v\) approaches \(V_p\) it saturates, and the drain starts to rise well above M before cut-off. Let \(u_1\ge0\) be the value of \(u\) when \(v\) reaches \(V_p\).

Current conservation at M reads

\[
i_{ch}+\frac{dQ_{DS}}{dt}=\frac{dQ_M}{dt}+i_{av}+i_{Si},
\]

where \(i_{ch}\) is the GaN channel current, \(i_{av}\) the avalanche current and \(i_{Si}\) the silicon channel current. Current through \(C_G\) is absent because it goes to ground without passing M.

Assume that the silicon channel is off by the time \(v=V_p\), that leakage, internal inductance and GaN gate resistance are negligible, and that the drain rises monotonically to \(V_k\). After cut-off \(i_{ch}=i_{Si}=0\). Before avalanche the balance becomes \(C_{DS}(\dot V_D-\dot v)=C_M\dot v\), so \(\dot v\ge0\): M does not fall back below \(V_p\), and the channel stays off.

Integrate from cut-off, where \((u,v)=(u_1,V_p)\), to the end of the rise. If avalanche has occurred, M finishes at \(V_a\) and \(u=V_k-V_a\). The avalanche charge \(Q_a=\int i_{av}\,dt\) is therefore

\[
Q_a=Q_{DS}(V_k-V_a)-Q_{DS}(u_1)-\left[Q_M(V_a)-Q_M(V_p)\right].
\]

To show that the sign of this expression decides whether avalanche occurs, define

\[
F(v)=Q_{DS}(V_k-v)-Q_{DS}(u_1)-Q_M(v)+Q_M(V_p).
\]

Without avalanche, the same integration gives \(F(v_f)=0\) for the final voltage \(v_f\). Differentiation gives \(F'(v)=-C_{DS}(V_k-v)-C_M(v)<0\), so this root is unique. It lies above \(V_a\) when \(F(V_a)>0\), and at or below \(V_a\) otherwise. Silicon thus avalanches if and only if

\[
\boxed{Q_{DS}(V_k-V_a)-Q_{DS}(u_1)>Q_M(V_a)-Q_M(V_p)}
\]

If the drain stops rising before \(v\) reaches \(V_p\), the remaining channel current can lift M towards \(V_p\) but not beyond it, since that current vanishes there. There is then no avalanche.

For constant capacitances and \(u_1=0\) the boxed condition returns the divider result. Setting \(u_1=0\) with general charges gives a necessary condition, but not a sufficient one.

## The charge budget at 10 A

For \(u=400-34=366\) V, the 30 pF part of \(C_{DS}\) acts over the whole range and the extra 120 pF over about 60 V:

\[
Q_{DS}(366\text{ V})=0.030(366)+0.120(60)=18.18\text{ nC}.
\]

Integrating the silicon capacitance gives \(2C_0\phi\sqrt{1+v/\phi}\), apart from a constant. Between 20 and 34 V this contributes

\[
1.4\,(7.041-5.438)=2.24\text{ nC}.
\]

The GaN gate-source part is \(0.080(14)=1.12\) nC, so M absorbs 3.36 nC. With \(u_1=0\) the excess would be 14.82 nC.

To find \(u_1\) a channel law is needed. The example uses

\[
i_{ch}=K(V_p-v)^2\tanh\frac{2u}{V_p-v},\qquad K=0.15\ \text{A/V}^2,
\]

for \(v<V_p\). Its saturation current falls to the load current \(I\) at \(v=V_p-\sqrt{I/K}=11.84\) V. The channel carries less than \(I\) there (about 6.7 A, the rest charging the capacitances at the drain), so it saturates somewhat later, near \(v=15\) V with \(u\approx6\) V, still well before cut-off. With the silicon channel switched off abruptly, integration in time gives \(u_1=19.1\) V and \(Q_{DS}(u_1)=2.86\) nC. Hence

\[
Q_a=18.181-2.863-3.364\approx11.95\text{ nC}.
\]

The time integration, which uses capacitances and currents rather than this balance, also gives 11.95 nC of avalanche charge.

The peak avalanche current can be traced too. While M is held near \(V_a\), \(\dot v\approx0\) and \(I=(C_{DS}+C_G)\dot V_D\), so

\[
i_{av}\approx I\,\frac{C_{DS}}{C_{DS}+C_G}.
\]

Avalanche begins near \(V_D=76\) V, \(u=42\) V. There \(C_{DS}\approx138\) pF and \(C_G\approx61\) pF, giving 6.9 A, in agreement with the integrated peak of 6.91 A.

## How the load current enters

The boxed condition contains \(I\) through \(u_1\), and through \(V_k\) if overshoot depends on current. To isolate the first effect, hold \(V_k\) fixed. Near cut-off, treat the capacitances as constant. The equations at M and at the drain are

\[
C_M\dot v=i_{ch}+C_{DS}\dot u,
\]
\[
I=i_{ch}+C_{DS}\dot u+C_G(\dot u+\dot v).
\]

Set \(\delta=\sqrt{I/K}\), \(v=V_p-\delta s\), \(u=\delta w\) and \(t=(C_M\delta/I)\tau\). Then \(i_{ch}=I s^2\tanh(2w/s)\). Dividing both equations by \(I\), and writing a prime for \(d/d\tau\), gives

\[
-s'=s^2\tanh\frac{2w}{s}+\frac{C_{DS}}{C_M}w',
\]
\[
1=s^2\tanh\frac{2w}{s}+\frac{C_{DS}}{C_M}w'+\frac{C_G}{C_M}(w'-s').
\]

Neither \(I\) nor \(K\) remains. For small \(I\) the motion starts at large \(s=V_p/\delta\), where the channel carries the whole current with \(w\approx1/(2s)\). Once M and the drain rise together it carries the share \(C_M/(C_M+C_G)\), and \(w\approx C_M/[2s(C_M+C_G)]\); both values vanish at large \(s\). All small-current solutions therefore approach the same curve, and \(w\) at \(s=0\) is a number fixed by the capacitance ratios. Hence

\[
u_1\propto\sqrt{I/K}\qquad(I\to0).
\]

In the example \(u_1\) is 0.926 V at 0.025 A and 1.854 V at 0.1 A. The ratio is 2.00 for a fourfold current, as the law requires. The quotient \(u_1/\sqrt{I/K}\) is 2.27 at 0.1 A and 2.39 at 20 A, so the scaling remains useful here up to 20 A. It fails at larger currents: the quotient is 2.5 at 40 A and 3.0 at 55 A. Two causes share this growth, the approach to the saturation current \(KV_p^2=60\) A and the voltage dependence of the capacitances. With all capacitances held constant (\(C_{DS}=150\) pF, drain-gate 60 pF, \(C_M\) at its value just below \(V_p\)) the quotient is 2.26 at 0.1 and 20 A, 2.3 at 40 A and 2.6 at 55 A. The square root belongs to the square-law channel. A linear law \(g(V_p-v)\tanh[2u/(V_p-v)]\) with \(g=3\) A/V, which has the same saturation current and on-resistance at \(v=0\), gives \(u_1\propto I\) at small current, and at 10 A \(u_1=5.7\) V and \(Q_a=14.0\) nC instead of 11.95 nC.

At a fixed 400 V peak, \(Q_a\) falls from 14.5 nC at 0.1 A to 10.7 nC at 20 A. A larger current leaves more charge on \(C_{DS}\) before cut-off, and that charge is no longer available to lift M afterwards.

## Bounds without a channel law

Since \(Q_{DS}(u_1)\ge0\), a necessary condition is

\[
Q_{DS}(V_k-V_a)>Q_M(V_a)-Q_M(V_p).
\]

A sufficient condition follows by starting earlier. Let the silicon channel switch off abruptly at \(v=0\), with \(u=u_0\), the GaN on-state voltage. Suppose there is no avalanche, so the final voltage satisfies \(v_f\le V_a\). Integrating the current balance with \(i_{ch}\ge0\) gives

\[
Q_{DS}(V_k-v_f)-Q_{DS}(u_0)\le Q_M(v_f)-Q_M(0).
\]

Replacing \(v_f\) by \(V_a\) can only lower the left side and raise the right side. Avalanche is therefore certain if

\[
Q_{DS}(V_k-V_a)-Q_{DS}(u_0)>Q_M(V_a)-Q_M(0).
\]

At 10 A, \(u_0=1.68\) V and the right side is 15.58 nC. In terms of the peak drain voltage, the necessary condition begins at 56.5 V and the sufficient one at 321.6 V. The interval is wide because the second bound gives no credit for the charge that the channel supplies to M.

The boxed condition with the computed \(u_1\) puts the threshold at 76.2 V. At 0.97 of that voltage, time integration gives no avalanche and a final node voltage of 33.12 V, equal to the root of \(F\). At 1.03 of it, 0.31 nC passes in avalanche.

## A drain that rings

Suppose the drain overshoots to \(V_k\) and then oscillates. After the first peak M holds a fixed net charge as long as \(v\) remains between \(V_p\) and \(V_a\): neither the channel nor avalanche conducts. A return to the same drain voltage returns M to the same \(v\), so a lower second peak adds no avalanche charge. The highest peak sets \(Q_a\). If a dip brings \(v\) below \(V_p\), the GaN channel can add charge to M and this argument fails.

With a damped 100 MHz oscillation imposed on the drain and peaking at 435.4 V, the lowest node voltage is 26.7 V, so the argument applies. Compared with 400 V, the extra charge is \(0.030(35.4)=1.06\) nC. The integrated avalanche charge rises accordingly, from 11.95 to 13.02 nC.

This waveform is prescribed, not produced by the circuit. An inductance \(L\) between the drain and its clamp gives an overshoot of order \(I\sqrt{L/C}\), with \(C\approx80\) pF here if the external 50 pF sits on the drain side of \(L\). With the same 20 ns decay, about 1.1 nH gives the 435 V peak but rings near 530 MHz. Ringing at 100 MHz needs about 31 nH. The drain then peaks near 570 V, M dips to about 16 V, below \(V_p\), and \(Q_a\) is about 23 nC instead of the 17 nC that the peak alone would give. If the 50 pF belongs to the clamping switch, it lies behind \(L\) and is shorted once the clamp conducts. With the same decay, 1.1 nH then gives about 420 V at 850 MHz, and 31 nH about 460 to 470 V at 160 MHz with \(Q_a\) between 13.5 and 14 nC, depending on whether the damping is placed in series with \(L\) or across it.

## Adding a capacitor

A capacitor \(C_X\) from M to ground adds \(C_X(V_a-V_p)\) to the absorbable charge. Requiring the necessary condition to fail, at equality, gives

\[
C_X=\frac{Q_{DS}(V_k-V_a)-[Q_M(V_a)-Q_M(V_p)]}{V_a-V_p}.
\]

Within the stated assumptions this value prevents avalanche at any load current that keeps the peak at or below \(V_k\), since \(u_1\ge0\) only helps. A smaller value fails as \(I\to0\), where \(u_1\to0\). The value has no margin in that limit and relies on a sharp cut-off: with \(V_p-v\) in the channel law replaced by \(\sigma\ln[1+e^{(V_p-v)/\sigma}]\), \(\sigma=0.1\) V, a subthreshold tail of 115 mV per decade, 0.075 nC avalanches at 1 mA, though none at 10 mA. For a 400 V peak,

\[
C_X=\frac{14.82\text{ nC}}{14\text{ V}}=1.06\text{ nF}.
\]

Time integration with this capacitor shows no avalanche at 0.1, 10 or 20 A. With 0.8 of it, 2.26 nC still avalanches at 0.1 A. Designing for the 435 V peak adds \(1.06/14\approx0.08\) nF. The capacitor has a cost. At 10 A, M ends at 27.8 V and the capacitor stores about 410 nJ, as much as the avalanche energy computed below; this is lost if the silicon turns on before M has been discharged. The turn-off loss in the GaN channel also rises from about 26 to 107 nJ, and the drain reaches the bus at 6.9 ns instead of 5.3 ns.

## Energy and the real device

With M held at \(V_a\), the avalanche energy per turn-off is

\[
E_a=V_aQ_a=34(11.95)\approx406\text{ nJ},
\]

or 0.20 W at 0.5 MHz. The assumed avalanche slope resistance of 0.05 Ω raises the voltage by at most about 0.35 V, so this energy is low by no more than about 1%.

The parameters are rough values for a 650 V-class GaN transistor with a 30 V-class silicon MOSFET, not those of a particular product. A smaller threshold magnitude lets M absorb more charge between cut-off and avalanche. With \(V_p=10\) V and the other parameters held fixed, M would absorb about 6.3 nC instead of 3.4 nC, still well below the 18.2 nC available before subtracting \(Q_{DS}(u_1)\). Real devices also break the assumptions of a clean drain edge, fixed temperature and no internal inductance. Relative to 11.95 nC, the overshoot above adds 9%. Silicon hotter by 100 K, with \(V_a\) raised by a rough 0.1% per kelvin and \(u_1\) held fixed, removes 7%. A 3 ns linear fall of the silicon channel current removes 2%, and 0.3 nH between the GaN source and the silicon, with 0.3 Ω of series damping and starting from steady conduction, adds about 2%. At these sizes none changes the verdict, but the last two effects grow quickly. A 5 ns fall removes 20%, a 10 ns fall 99%, and a 20 ns fall leaves no avalanche: a silicon channel that still conducts while the drain rises drains M. Before cut-off this raises \(u_1\), to 30 V for a 5 ns fall and 58 V for a 10 ns fall; after cut-off it removes charge that the boxed condition leaves out. At 5 ns the larger \(u_1\) accounts for about 1.7 nC of the loss and the later draining for 0.7 nC. With 0.3 Ω of damping, 1 nH adds about 22% and 2 nH about 82%, while 0.3 nH with 0.05 Ω removes about 1.5%. The verdict of the example therefore holds for a fast silicon turn-off only. The GaN gate is also not ideally grounded. Current through its capacitances and a gate resistance lifts it during the rise, by about 6 V per ohm at 10 A. This adds 5% to \(Q_a\) at 0.5 Ω, 10% at 1 Ω and 19% at 2 Ω. Up to 2 Ω the two cases that avoid avalanche still do so; at 5 Ω both fail, with about 1.6 nC for the moved capacitance and 6.5 nC with \(C_X\).

Leakage sets a limit of another kind. A net 5 µA into M supplies 0.005 nC in a 1 µs off-time, which is negligible here. To lift M from 20 to 34 V at fixed high drain voltage, leakage must supply the 3.36 nC stored at M and another \(0.030(14)=0.42\) nC as \(C_{DS}\) discharges. At 5 µA this takes about 0.76 ms. The two cases above that avoid avalanche start higher and have other capacitances: about 0.55 ms from 22.6 V with the moved capacitance, and about 1.6 ms from 27.8 V with \(C_X\). For off-times of that order, a switch that avoids avalanche at turn-off can still drift into it later, provided the net leakage into M stays of that size as M rises. Real GaN and silicon leakages both change with \(v\), and M may instead settle where they balance.

The assumed 435 V peak is 0.67 of the GaN rating, so drain breakdown is not the first concern for a loop of about 1 nH; the 570 V peak of a 31 nH loop ringing with the full 80 pF would be 0.88 of it. The GaN gate, however, stands at \(-V_a=-34\) V relative to its source during avalanche if there is no internal inductance, and must withstand at least that voltage. With 0.3 Ω of damping, which alone raises the peak to about 36 V, the source peaks at about 39 V for 0.3 nH, 47 V for 1 nH and 65 V for 2 nH; with 0.05 Ω it peaks at about 41 V for 0.3 nH.

## Numbers as computed

```
Threshold magnitude Vp 20 V, avalanche voltage Va 34 V
Bus 400 V, load 10 A, channel factor 0.15 A/V^2
Silicon C0 1000 pF, built-in 0.7 V
GaN gate-source: on 300 pF, off 80 pF
GaN drain-source: low-V 150 pF, high-V 30 pF
GaN drain-gate: low-V 60 pF, high-V 5 pF
Plate step at 60 V, width 8 V
External drain-ground 50 pF, avalanche slope 0.05 ohm
Q_DS(bus-Va) = 18.181 nC
Silicon part of Q_M(Va)-Q_M(Vp) = 2.244 nC
GaN gate part of Q_M(Va)-Q_M(Vp) = 1.120 nC
Q_M(Va)-Q_M(Vp) = 3.364 nC; Q_M(Va)-Q_M(0) = 15.577 nC
Avalanche charge if u1 = 0: 14.817 nC
I = 0.025 A: u1 = 0.926 V, Q_DS(u1) = 0.139 nC, Qa integrated 14.678, balance 14.678 nC
I = 0.1 A: u1 = 1.854 V, Q_DS(u1) = 0.278 nC, Qa integrated 14.539, balance 14.539 nC
I = 2 A: u1 = 8.379 V, Q_DS(u1) = 1.256 nC, Qa integrated 13.561, balance 13.561 nC
I = 10 A: u1 = 19.121 V, Q_DS(u1) = 2.863 nC, Qa integrated 11.954, balance 11.954 nC
I = 20 A: u1 = 27.607 V, Q_DS(u1) = 4.125 nC, Qa integrated 10.692, balance 10.692 nC
u1 ratio for fourfold current (0.1 A / 0.025 A): 2.003
On-state GaN voltage u0 at load: 1.682 V
Saturation node voltage Vp-sqrt(I/K): 11.84 V
Pinch-off at 1.63 ns, bus reached at 5.26 ns
Peak avalanche current 6.91 A
Avalanche energy 406.4 nJ, power 203.2 mW at 0.5 MHz
Bus voltage: necessary bound 56.5 V, critical 76.2 V, sufficient bound 321.6 V
At 0.97 critical: node 33.122 V, predicted 33.122 V, Qa 0.000 nC
At 1.03 critical: Qa 0.312 nC
90% of C_DS moved to ground: Qa 0.000 nC, node 22.58 V
Protecting capacitor C_X = 1058 pF
With 0.8 C_X at 0.1 A: Qa 2.260 nC
Ringing: peak 435.4 V, Qa 13.016 nC, lowest node 26.74 V
Silicon fall time 3 ns: u1 20.83 V, drained after pinch-off 0.000 nC, Qa 11.698 nC
Internal inductance 0.3 nH (damping 0.3 ohm): Qa 12.088 nC
100 K hotter silicon (rough 0.1 %/K): Va 37.4 V, Qa 11.108 nC
Net leakage 5 uA over 1 us: 0.0050 nC
Peak drain voltage / GaN rating of 650 V: 0.67
```
